## A signal that dies and returns

An excited two-level atom exchanges energy with one resonant field mode. If the field starts in the number state with 100 photons, the atomic inversion $W$ keeps swinging between $+1$ and $-1$. If it starts in a coherent state with the same mean number, the largest $|W|$ between $gt=4$ and $gt=6$ is $3.3\times10^{-4}$, where $g$ is the coupling rate. Nothing is dissipated, and near $gt=63.1$ the oscillation is back with an amplitude of $0.553$. The values of $W$ come from diagonalizing the Hamiltonian below with 240 field states. The returning amplitude comes from numerically maximizing the modulus of the sum $F$ defined in the next section.

Three things need explaining: the collapse time, the revival time, and a revival height near one half.

## The sum to be evaluated

On resonance, without losses and in the interaction picture,

$$H=\hbar g\,(a\sigma_++a^\dagger\sigma_-).$$

This couples $|e,n\rangle$ to $|g,n+1\rangle$ and to no other state, with matrix element $\hbar g\sqrt{n+1}$. The amplitudes obey

$$i\dot c_e=g\sqrt{n+1}\,c_g,\qquad i\dot c_g=g\sqrt{n+1}\,c_e .$$

With $c_e(0)=1$ the solution is $c_e=\cos(g\sqrt{n+1}\,t)$, $c_g=-i\sin(g\sqrt{n+1}\,t)$. The inversion of this pair is $\cos^2-\sin^2=\cos(2g\sqrt{n+1}\,t)$.

A coherent field has photon probabilities $P_n=e^{-\bar n}\bar n^n/n!$. The final states belonging to different $n$ are orthogonal, and $\sigma_z$ is diagonal in them, so the pairs contribute without interference. With $s=gt$,

$$W=\operatorname{Re}F,\qquad F(s)=\sum_{n=0}^\infty P_n\,e^{2is\sqrt{n+1}} .$$

The fast oscillation sits in the phase of $F$, and $|F|$ is the envelope.

The aim is to evaluate $F$ for $\bar n\gg1$. Both derivations use the expansion about $n=\bar n$. Put $m=n-\bar n$ and $N=\bar n+1$. Since $\sqrt{N+m}=\sqrt N+m/(2\sqrt N)-m^2/(8N^{3/2})+\dots$,

$$2s\sqrt{n+1}\approx2s\sqrt N+\theta m-\tfrac12\gamma m^2,\qquad \theta=\frac{s}{\sqrt N},\quad \gamma=\frac{s}{2N^{3/2}}. \tag{1}$$

The first omitted term is $s\,m^3/(8N^{5/2})$. For typical $|m|\sim\sqrt{\bar n}$ and times $s\approx2\pi k\sqrt{\bar n}$ it is of order $k/\sqrt{\bar n}$. This sets the regime: large $\bar n$ and $k\ll\sqrt{\bar n}$.

## First derivation: stationary phase

**From a sum to integrals.** Replace $n!$ by $\Gamma(x+1)$, so that $P(x)$ is defined for real $x\ge-1$. It vanishes at $x=-1$, where $\Gamma$ diverges. The summand is therefore continuous when set to zero below $-1$, and it decays rapidly at large $x$. Poisson summation then gives

$$F=\sum_{k=-\infty}^{\infty}I_k,\qquad I_k=\int_{-1}^{\infty}P(x)\,e^{i\phi_k(x)}\,dx,\qquad \phi_k=2s\sqrt{x+1}-2\pi kx .$$

No approximation has been made in this step. The integer $k$ records that $n$ is discrete: a continuous photon number would leave $I_0$ alone.

**Stationary points.** The derivatives are

$$\phi_k'=\frac{s}{\sqrt{x+1}}-2\pi k,\qquad \phi_k''=-\frac{s}{2(x+1)^{3/2}} .$$

For $s>0$ and $k\le0$ the slope has no zero. The collapse, which belongs to $k=0$, is thus not a contribution from a real stationary point. For $k\ge1$ there is one, at

$$x_k+1=\left(\frac{s}{2\pi k}\right)^2 .$$

It contributes appreciably when it lies where $P$ is large, $x_k\approx\bar n$. To leading order this gives the revival times

$$t_k=\frac{2\pi k\sqrt{\bar n}}{g}. \tag{2}$$

**The ordinary formula.** At the stationary point,

$$\phi_k=\frac{s^2}{\pi k}-\frac{s^2}{2\pi k}+2\pi k=\frac{s^2}{2\pi k}+2\pi k,\qquad \phi_k''=-\frac s2\left(\frac{2\pi k}{s}\right)^3=-\frac{4\pi^3k^3}{s^2}.$$

The term $2\pi k$ drops out of the exponential. Taking $P$ as constant across the stationary region leaves a Fresnel integral, $\sqrt{2\pi/|\phi_k''|}\,e^{-i\pi/4}$, so

$$I_k\approx P(x_k)\,\frac{s}{\sqrt2\,\pi k^{3/2}}\,e^{i[s^2/(2\pi k)-\pi/4]} . \tag{3}$$

At the centre $s=2\pi k\sqrt{\bar n}$ and $P\approx(2\pi\bar n)^{-1/2}$, which gives the height $(\pi k)^{-1/2}$.

**Is $P$ constant there?** At a revival $|\phi_k''|=\pi k/\bar n$. Stirling's formula gives, near the maximum,

$$\ln P\approx-\tfrac12\ln(2\pi\bar n)-(\bar n+m)\ln\!\left(1+\frac m{\bar n}\right)+m\approx-\tfrac12\ln(2\pi\bar n)-\frac{m^2}{2\bar n},$$

so the curvature of $-\ln P$ is $1/\bar n$. The ratio of the two curvatures is $\pi k$, whatever the value of $\bar n$. A larger field does not make formula (3) more accurate at a given revival; a larger $k$ does, as long as $k\ll\sqrt{\bar n}$.

**Both curvatures together.** The cure is to keep the Gaussian form of $P$ inside the integral. With (1) and $\delta_k=\theta-2\pi k$,

$$I_k\approx\frac{e^{i(2s\sqrt N-2\pi k\bar n)}}{\sqrt{2\pi\bar n}}\int_{-\infty}^{\infty}\exp\!\left[-\frac12\left(\frac1{\bar n}+i\gamma\right)m^2+i\delta_km\right]dm .$$

For $\operatorname{Re}A>0$,

$$\int e^{-Am^2/2+iJm}\,dm=\sqrt{\frac{2\pi}{A}}\,e^{-J^2/(2A)} . \tag{4}$$

Here $A=(1+i\beta)/\bar n$ with $\beta=\bar n\gamma$, and $J=\delta_k$. Therefore

$$I_k\approx\frac{e^{i(2s\sqrt N-2\pi k\bar n)}}{\sqrt{1+i\beta}}\exp\!\left[-\frac{\bar n\,\delta_k^2}{2(1+i\beta)}\right],\qquad \beta=\frac{\bar n s}{2N^{3/2}} . \tag{5}$$

**Collapse.** For $k=0$ and $s$ of order one, $\bar n\delta_0^2=s^2\bar n/N\to s^2$, while $\beta$ is of order $1/\sqrt{\bar n}$. To leading order

$$W\approx\cos(2\sqrt{\bar n}\,gt)\,e^{-g^2t^2/2} . \tag{6}$$

The envelope reaches $1/e$ at $gt=\sqrt2$. The photon number spreads over $\sqrt{\bar n}$, and the frequency $2g\sqrt{n+1}$ changes by about $g/\sqrt{\bar n}$ per photon. The product, $g$, is the spread of frequencies, and $\bar n$ has cancelled.

**Revivals.** For $k\ge1$ write $s=2\pi k\sqrt N+\tau$. Then $\bar n\delta_k^2\to\tau^2$ and $\beta\to\pi k$. Using $|1+i\beta|^{-1/2}=(1+\beta^2)^{-1/4}$ and $\operatorname{Re}(1+i\beta)^{-1}=1/(1+\beta^2)$,

$$|I_k|\approx\frac1{(1+\pi^2k^2)^{1/4}}\exp\!\left[-\frac{\tau^2}{2(1+\pi^2k^2)}\right]. \tag{7}$$

The centre $2\pi k\sqrt N$ differs from $2\pi k\sqrt{\bar n}$ by about $\pi k/\sqrt{\bar n}$, which is small compared with the width $\sqrt{1+\pi^2k^2}$, so (2) stands at leading order.

## Second derivation: the generating function

This route leaves $n$ an integer and uses neither Poisson summation nor a stationary point. Insert (1) directly into the sum:

$$F\approx e^{2is\sqrt N}\sum_nP_n\,e^{i\theta m}\,e^{-i\gamma m^2/2} . \tag{8}$$

**Without the quadratic term** the sum is known in closed form:

$$\chi(u)=\sum_nP_n\,e^{iu(n-\bar n)}=e^{-\bar n-iu\bar n}\sum_n\frac{(\bar ne^{iu})^n}{n!}=\exp[\bar n(e^{iu}-1-iu)] .$$

Its modulus, $\exp[-\bar n(1-\cos u)]$, returns to one whenever $u$ is a multiple of $2\pi$. With $u=\theta=s/\sqrt N$, this is the revival condition again. The period $2\pi$ comes from the integer spacing of $n$. Equally spaced frequencies would give revivals of full height.

**The quadratic term** can be written as a superposition of linear ones. Since $y^2/(2\gamma)+my=(y+\gamma m)^2/(2\gamma)-\gamma m^2/2$,

$$e^{-i\gamma m^2/2}=\frac1{\sqrt{2\pi i\gamma}}\int_{-\infty}^{\infty}e^{iy^2/(2\gamma)}\,e^{imy}\,dy ,$$

understood with a factor $e^{-\epsilon y^2}$ and $\epsilon\to0^+$. Substituting this in (8) and summing over $n$ gives

$$F\approx\frac{e^{2is\sqrt N}}{\sqrt{2\pi i\gamma}}\int_{-\infty}^{\infty}e^{iy^2/(2\gamma)}\,\chi(\theta+y)\,dy .$$

The unequal spacing of the frequencies thus smears $\chi$, whose modulus is perfectly periodic, with a Fresnel kernel.

**Peak by peak.** For large $\bar n$, $\chi$ is concentrated near $u=2\pi k$. With $u=2\pi k+v$ and $e^{iv}-1-iv\approx-v^2/2$,

$$\chi\approx e^{-2\pi ik\bar n}\,e^{-\bar nv^2/2} .$$

Also $y=u-\theta=v-\delta_k$. The contribution of peak $k$ is therefore

$$\frac{e^{i(2s\sqrt N-2\pi k\bar n)}}{\sqrt{2\pi i\gamma}}\int_{-\infty}^{\infty}\exp\!\left[\frac{i(v-\delta_k)^2}{2\gamma}-\frac{\bar nv^2}{2}\right]dv .$$

This has the form (4) with $A=\bar n-i/\gamma$ and $J=-\delta_k/\gamma$, multiplied by $e^{i\delta_k^2/(2\gamma)}$. The prefactors combine to $(i\gamma A)^{-1/2}=(1+i\beta)^{-1/2}$, because $\gamma A=\beta-i$. The exponent is

$$\frac{\delta_k^2}{2\gamma}\left[i-\frac1{\beta-i}\right]=\frac{\delta_k^2}{2\gamma}\,\frac{i\beta}{\beta-i}=-\frac{\delta_k^2}{2\gamma}\,\frac{\beta}{1+i\beta}=-\frac{\bar n\delta_k^2}{2(1+i\beta)} .$$

The middle step multiplies numerator and denominator by $i$, and the last uses $\beta=\bar n\gamma$. This is (5) again, and with it (6) and (7).

**The next order of the collapse** follows easily here. Let $\xi=m/\sqrt{\bar n}$. For $s$ of order one,

$$2s\sqrt{n+1}=2s\sqrt{\bar n}+s\xi+\frac{s}{\sqrt{\bar n}}\left(1-\frac{\xi^2}{4}\right)+O(1/\bar n).$$

The function $\chi$ gives $\langle e^{is\xi}\rangle=e^{-s^2/2}[1-is^3/(6\sqrt{\bar n})+\dots]$. Two derivatives with respect to $s$ give $\langle\xi^2e^{is\xi}\rangle\approx(1-s^2)e^{-s^2/2}$. The correction in units of $i/\sqrt{\bar n}$ is then $s-\tfrac14s(1-s^2)-\tfrac16s^3$, so

$$F\approx e^{2is\sqrt{\bar n}-s^2/2}\left[1+\frac{i}{\sqrt{\bar n}}\left(\frac{3s}{4}+\frac{s^3}{12}\right)\right]. \tag{9}$$

The correction is imaginary. At order $1/\sqrt{\bar n}$ it shifts the phase of the oscillation and leaves the envelope alone.

## The example in numbers

Take $\bar n=100$ and $g=1.0\times10^5\ \mathrm{s^{-1}}$, so that $1/g=10\ \mu\mathrm s$. These are round model parameters.

The collapse time is $\sqrt2/g=1.414/g$, or $14.1\ \mu$s. Solving $|F|=1/e$ numerically with the direct sum gives $1.437/g$, $1.420/g$ and $1.416/g$ for $\bar n=25$, $100$ and $400$. The excess over $\sqrt2$ falls about fourfold at each step, as an envelope correction of order $1/\bar n$ requires.

At $gt=1$ the correction in (9) is $(0.75+0.083)/10=0.083$. The leading formula gives $W=0.2475$, formula (9) gives $0.2014$, and the diagonalization gives $0.2014$.

The first revival is predicted at $2\pi\times10/g=62.83/g$, or $628\ \mu$s. Its rms width is $\sqrt{1+\pi^2}/g=3.30/g$, or $33\ \mu$s, and its height is $(1+\pi^2)^{-1/4}=0.551$. The direct sum has its maximum at $63.13/g$ with height $0.553$. The delay of $0.30/g$ is a correction of order $1/\sqrt{\bar n}$: it is $0.298/g$, $0.150/g$ and $0.075/g$ for $\bar n=100$, $400$ and $1600$. One contribution is the shift $\pi/\sqrt{\bar n}=0.31$ between $2\pi\sqrt N$ and $2\pi\sqrt{\bar n}$. The terms dropped in reaching (7) are of the same order and are not separated here.

The envelope around the predicted time is:

| $g(t-t_1)$ | direct sum | formula (5) | formula (3) |
|---:|---:|---:|---:|
| $-6$ | 0.091 | 0.062 | 0.079 |
| $-3$ | 0.336 | 0.323 | 0.326 |
| $0$ | 0.551 | 0.552 | 0.564 |
| $3$ | 0.393 | 0.398 | 0.390 |
| $6$ | 0.120 | 0.148 | 0.103 |

At the centre the joint Gaussian (5) is the better formula. In the outer wings, at this $\bar n$, the ordinary formula (3) is closer. A plausible reason, not isolated here, is that (3) keeps the full Poisson distribution and the full square root, while (5) drops their cubic terms.

Those cubic terms fade as $\bar n$ grows. Within $8/g$ of the first revival, the largest difference between the complex $F$ and (5) is $0.0127$, $0.0064$ and $0.0032$ for $\bar n=1600$, $6400$ and $25600$, halving with each fourfold increase.

The error of (3) at the centre does not fade. Dividing (3) by (5) there gives $\sqrt{1+1/(i\pi k)}$, a complex ratio that for $k=1$ lies a distance $0.158$ from one in the complex plane. Measured against the direct sum, the relative error of (3) is $0.158$ at both $\bar n=6400$ and $25600$. Most of it is an error of phase, since the heights $0.564$ and $0.551$ differ by about 2%. For $k=8$ the relative error is $0.020$.

To leading order, successive revivals keep the spacing $2\pi\sqrt{\bar n}/g$, while their width grows roughly as $\pi k/g$. They merge when $k$ is of order $\sqrt{\bar n}$, here about 10. Within $3/g$ of the midpoint between revivals 1 and 2, the largest $|F|$ is $2.3\times10^{-5}$; between revivals 10 and 11 it is $0.22$.

## What each derivation assumes

Both assume resonance, no losses and $\bar n\gg1$. The expansion about $\bar n$, and with it formula (5), also requires $k\ll\sqrt{\bar n}$. Both end with a quadratic phase and a Gaussian weight, so formula (5) has the same errors whichever way it is reached.

The first derivation assumes that the photon distribution can be continued smoothly to non-integer $n$. It needs no closed form for the sum, so it carries over to other smooth distributions that are close to Gaussian and narrow compared with their mean, with their own mean and variance in the Gaussian. For a standard deviation $\sigma$, the omitted cubic phase, of order $k\sigma^3/\bar n^2$ at revival $k$, must also be small. It also leaves a choice. Ordinary stationary phase keeps the full square root but, for the Poisson distribution, requires $\pi k\gg1$; the joint Gaussian drops that requirement but expands about $\bar n$.

The second derivation needs no continuation, since it uses $P_n$ at integers alone. The closed generating function of the Poisson distribution is a convenience here: the peak-by-peak step needs only that $\chi$ is nearly Gaussian near each multiple of $2\pi$ and negligible between them. The route truncates the square root before the sum is done.

They also place the discreteness of the photon number differently. In the first it appears as the integrals with $k\neq0$. At the predicted first revival time, numerical quadrature for $\bar n=100$ gives $|I_1|=0.551$, while $I_0$, the result for a continuous photon number, is zero to rounding accuracy. In the second it appears as the period of $|\chi|$. The curvature of $\sqrt{n+1}$ then accounts for the height near one half: it prevents all the frequencies from coming back into phase together.

Numerical values quoted here were computed with a short program.
